# Electron density in silicon overcompensated by acceptors near midgap: test program

```python
"""
Electron density in silicon with shallow donors and deeper-lying acceptors.
Result under test, for Nd and Na - Nd both far above n and p:
    n = g * n1 * Nd / (Na - Nd),    n1 = Nc * exp(-depth / kT)
Nd, Na : donor and acceptor densities (cm^-3)
depth  : acceptor level below the conduction edge (eV)
g      : weight of neutral acceptor / weight of negative acceptor
Nc     : effective density of conduction states (cm^-3)
Energies are in eV with the conduction edge at zero.
The reference side solves full neutrality with Fermi-Dirac band integrals
and explicit sums over the charge states of each centre.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq

K_EV = const.k / const.e
T0 = 300.0
KT = K_EV * T0
ND, NA, DEPTH = 1e16, 3e16, 0.50
GAP, DONOR_DEPTH = 1.12, 0.045
M_LONG, M_TRANS, M_HOLE = 0.92, 0.19, 1.1
EPS_R = 11.7
GOLD_DEPTH, GOLD_DONOR = 0.55, 0.35
MU_N, MU_P = 1000.0, 400.0

MASS_E = 6 * np.sqrt(M_LONG * M_TRANS**2)   # mass factor to power 3/2
MASS_H = M_HOLE**1.5
STEP = 0.05
ROOT_X = np.arange(1, 181) * STEP           # square root of energy / kT


def band_density(eta, mass_factor, temp):
    """Integrate density of states times Fermi function; cm^-3."""
    eta = np.asarray(eta)[..., None]
    integral = STEP * np.sum(
        2 * ROOT_X**2 / (1 + np.exp(ROOT_X**2 - eta)), axis=-1)
    prefactor = (np.sqrt(2) * const.m_e**1.5 * mass_factor
                 / (np.pi**2 * const.hbar**3))
    return prefactor * (const.k * temp)**1.5 * integral * 1e-6


def populations(ef, nd, na, depth, g, temp, plus_level):
    """Return n, p, neutral donors, negative and positive acceptors."""
    kt = K_EV * temp
    n = band_density(ef / kt, MASS_E, temp)
    p = band_density((-GAP - ef) / kt, MASS_H, temp)
    w_donor = 2 * np.exp((ef + DONOR_DEPTH) / kt)
    w_minus = np.exp((ef + depth) / kt)
    w_plus = 0.0
    if plus_level is not None:
        w_plus = g * np.exp((-GAP + plus_level - ef) / kt)
    total = g + w_minus + w_plus
    return (n, p, nd * w_donor / (1 + w_donor),
            na * w_minus / total, na * w_plus / total)


def net_charge(ef, nd, na, depth, g, temp, plus_level):
    n, p, d0, minus, plus = populations(
        ef, nd, na, depth, g, temp, plus_level)
    return (nd - minus) - d0 + plus + p - n


def solve(nd=ND, na=NA, depth=DEPTH, g=1.0, temp=T0, plus_level=None):
    args = (nd, na, depth, g, temp, plus_level)
    ef = brentq(net_charge, -GAP, 0.0, args=args, xtol=1e-15, rtol=1e-15)
    return (ef,) + populations(ef, *args)


def effective_density(mass_factor, temp=T0):
    thermal = 2 * np.pi * const.m_e * const.k * temp / const.h**2
    return 2 * mass_factor * thermal**1.5 * 1e-6


def quadratic_density(nd, na, n1):
    b = n1 + na - nd
    root = np.sqrt(b * b + 4 * n1 * nd)
    return 2 * n1 * nd / (b + root) if b > 0 else (root - b) / 2


# Derived formulas
nc, nv = effective_density(MASS_E), effective_density(MASS_H)
ni = np.sqrt(nc * nv) * np.exp(-GAP / (2 * KT))
n1 = nc * np.exp(-DEPTH / KT)
fill = ND / NA
n_formula = n1 * ND / (NA - ND)
ef_formula = -DEPTH + KT * np.log(fill / (1 - fill))

# Full solution against the formulas
ef, n, p, d0, minus, _ = solve()
assert abs(n / n_formula - 1) < 1e-4
assert abs(ef - ef_formula) < 1e-5
assert abs(minus / NA - fill) < 1e-4
assert abs(n * p / ni**2 - 1) < 1e-6
active = NA * fill * (1 - fill)
shift_formula = (p - n - d0) / active
shift_full = n / n_formula - 1
assert abs(shift_full / shift_formula - 1) < 0.02

# Three compensation regimes; 1 percent allows for neutral donors
regimes = []
for na_test in (0.3e16, 1e16, 3e16):
    n_test = solve(na=na_test)[1]
    assert abs(quadratic_density(ND, na_test, n1) / n_test - 1) < 0.01
    regimes.append(n_test)
assert abs(regimes[1] / np.sqrt(n1 * ND) - 1) < 0.01

# Without random charges only the doping ratio matters; g multiplies n
n_scaled = solve(nd=10 * ND, na=10 * NA)[1]
assert abs(n_scaled / n - 1) < 1e-4
n_g2, n_g4 = solve(g=2.0)[1], solve(g=4.0)[1]
assert abs(n_g2 / n - 2) < 1e-3 and abs(n_g4 / n - 4) < 1e-3

# A shallow acceptor does give nearly Na - Nd holes
shallow = solve(depth=GAP - 0.045, g=4.0)
assert 0.9 < shallow[2] / (NA - ND) < 1.0

# Level depth at which the carrier type changes
depth_cross = KT * np.log(nc * ND / ((NA - ND) * ni))
cross = solve(depth=depth_cross)
assert abs(cross[1] / cross[2] - 1) < 1e-3
assert solve(depth=depth_cross - 0.01)[1] > ni
assert solve(depth=depth_cross + 0.01)[1] < ni

# Temperature slope by finite difference
slope = (1.5 + DEPTH / KT) / T0
slope_full = np.log(solve(temp=301.0)[1] / solve(temp=299.0)[1]) / 2
assert abs(slope_full / slope - 1) < 1e-3

# Screening length from the nonlinear Poisson equation
eps = EPS_R * const.epsilon_0
length = np.sqrt(eps * KT / (const.e * (n + p + active) * 1e6))
length_free = np.sqrt(eps * KT / (const.e * (n + p) * 1e6))
UNIT = 100e-9
factor = const.e * UNIT**2 * 1e6 / (eps * KT)


def poisson(x, y):
    rho = net_charge(ef + KT * y[0], ND, NA, DEPTH, 1.0, T0, None)
    return np.vstack((y[1], -factor * rho))


def edges(left, right):
    return np.array([left[0] - 1e-3, right[0]])


mesh = np.linspace(0, 6, 121)
guess = 1e-3 * np.vstack((np.exp(-mesh), -np.exp(-mesh)))
profile = solve_bvp(poisson, edges, mesh, guess, tol=1e-7, max_nodes=5000)
assert profile.success
u_near, u_far = profile.sol(0.5)[0], profile.sol(1.5)[0]
length_poisson = UNIT / np.log(u_near / u_far)
assert abs(length_poisson / length - 1) < 3e-3

# Random screened charges: real-space formula against Fourier integral
n_charged = 2 * ND * 1e6
sigma = (const.e / (4 * np.pi * eps)
         * np.sqrt(2 * np.pi * n_charged * length))
fourier = quad(lambda y: y**2 / (1 + y**2)**2, 0, np.inf)[0]
sigma_fourier = (const.e / eps) * np.sqrt(
    n_charged * length * fourier / (2 * np.pi**2))
assert abs(sigma / sigma_fourier - 1) < 1e-6

# Gaussian average of neutrality against the second-order estimate
nodes, weights = np.polynomial.hermite_e.hermegauss(60)
weights = weights / weights.sum()
spread = sigma / KT
logit = np.log(fill / (1 - fill))


def filling_error(move):
    local = 1 / (1 + np.exp(-(logit + move + spread * nodes)))
    return weights @ local - fill


move = brentq(filling_error, -2, 2)
random_full = move + spread**2 / 2
random_formula = fill * spread**2
assert abs(random_full / random_formula - 1) < 0.05

# Other conditions and neglected effects
n_no_acceptor = solve(na=0.0)[1]
n_up, n_down = solve(depth=0.48)[1], solve(depth=0.52)[1]
gold = solve(depth=GOLD_DEPTH)
n_two_level = solve(plus_level=GOLD_DONOR)[1]
hot = solve(temp=400.0)
degeneracy = 1 - n / (nc * np.exp(ef / KT))
resistivity = 1 / (const.e * (n * MU_N + p * MU_P))
resistivity_open = 1 / (const.e * n_no_acceptor * MU_N)

print(f"Donors, acceptors: {ND:.1e}, {NA:.1e} cm^-3")
print(f"Acceptor depth below conduction edge: {DEPTH:.2f} eV")
print(f"Temperature: {T0:.0f} K; kT: {KT:.6f} eV")
print(f"Gap: {GAP:.2f} eV; donor depth: {DONOR_DEPTH:.3f} eV")
print(f"Electron masses: {M_LONG}, {M_TRANS}; hole: {M_HOLE} m_e")
print(f"Relative permittivity: {EPS_R}")
print(f"Nc: {nc:.4e} cm^-3; Nv: {nv:.4e} cm^-3")
print(f"Intrinsic density ni: {ni:.3e} cm^-3")
print(f"depth/kT: {DEPTH/KT:.4f}; exp(-depth/kT): {np.exp(-DEPTH/KT):.4e}")
print(f"n1: {n1:.4e} cm^-3")
print(f"Filled acceptor fraction, full solution: {minus/NA:.6f}")
print(f"n, simple formula: {n_formula:.4e} cm^-3")
print(f"n, full solution: {n:.4e} cm^-3 = {n*1e6:.4e} m^-3")
print(f"p, full solution: {p:.3e} cm^-3; n/p: {n/p:.2f}")
print(f"Fermi level below conduction edge: {-ef:.4f} eV")
print(f"Relative shift of n, full minus simple: {shift_full:.3e}")
print(f"Same shift, first-order formula: {shift_formula:.3e}")
print(f"Neutral donors: {d0:.3e} cm^-3; fraction {d0/ND:.2e}")
print(f"Relative band-degeneracy correction: {degeneracy:.1e}")
print(f"n for Na=0.3e16: {regimes[0]:.3e} cm^-3")
print(f"n for Na=1e16: {regimes[1]:.3e} cm^-3")
print(f"n without acceptors: {n_no_acceptor:.3e} cm^-3")
print(f"n with both dopings times 10: {n_scaled:.4e} cm^-3")
print(f"Shallow acceptor instead: p {shallow[2]:.3e} cm^-3")
print(f"Shallow acceptor instead: n {shallow[1]:.3e} cm^-3")
print(f"n for g=2: {n_g2:.3e} cm^-3; g=4: {n_g4:.3e} cm^-3")
print(f"n for depth 0.48 eV: {n_up:.3e} cm^-3")
print(f"n for depth 0.52 eV: {n_down:.3e} cm^-3")
print(f"Depth where n=p: {depth_cross:.4f} eV")
print(f"Depth {GOLD_DEPTH} eV: n {gold[1]:.3e}, p {gold[2]:.3e} cm^-3")
print(f"Gold donor level above valence edge: {GOLD_DONOR:.2f} eV")
print(f"Relative change of n by that level: {n_two_level/n-1:.2e}")
print(f"Temperature slope of ln n: {100*slope:.2f} percent/K")
print(f"At 400 K: n {hot[1]:.3e}, p {hot[2]:.3e} cm^-3")
print(f"Recharging density Na f(1-f): {active:.3e} cm^-3")
print(f"Screening length, formula: {length*1e9:.2f} nm")
print(f"Screening length, Poisson: {length_poisson*1e9:.2f} nm")
print(f"Length from free carriers alone: {length_free*1e6:.1f} um")
print(f"Random potential rms: {sigma*1e3:.2f} meV; /kT: {spread:.3f}")
print(f"Change of ln n by it, Gaussian average: {random_full:.4f}")
print(f"Change of ln n by it, estimate: {random_formula:.4f}")
print(f"Rough mobilities n, p: {MU_N:.0f}, {MU_P:.0f} cm^2/Vs")
print(f"Rough resistivity: {resistivity:.2e} ohm cm")
print(f"Rough resistivity, no acceptors: {resistivity_open:.2f} ohm cm")
print("PASS")
```

Running it gives:

```
Donors, acceptors: 1.0e+16, 3.0e+16 cm^-3
Acceptor depth below conduction edge: 0.50 eV
Temperature: 300 K; kT: 0.025852 eV
Gap: 1.12 eV; donor depth: 0.045 eV
Electron masses: 0.92, 0.19; hole: 1.1 m_e
Relative permittivity: 11.7
Nc: 2.7439e+19 cm^-3; Nv: 2.8951e+19 cm^-3
Intrinsic density ni: 1.103e+10 cm^-3
depth/kT: 19.3409; exp(-depth/kT): 3.9845e-09
n1: 1.0933e+11 cm^-3
Filled acceptor fraction, full solution: 0.333332
n, simple formula: 5.4665e+10 cm^-3
n, full solution: 5.4665e+10 cm^-3 = 5.4665e+16 m^-3
p, full solution: 2.224e+09 cm^-3; n/p: 24.58
Fermi level below conduction edge: 0.5179 eV
Relative shift of n, full minus simple: -7.901e-06
Same shift, first-order formula: -7.900e-06
Neutral donors: 2.272e+08 cm^-3; fraction 2.27e-08
Relative band-degeneracy correction: 7.0e-10
n for Na=0.3e16: 6.971e+15 cm^-3
n for Na=1e16: 3.294e+13 cm^-3
n without acceptors: 9.959e+15 cm^-3
n with both dopings times 10: 5.4665e+10 cm^-3
Shallow acceptor instead: p 1.955e+16 cm^-3
Shallow acceptor instead: n 6.219e+03 cm^-3
n for g=2: 1.093e+11 cm^-3; g=4: 2.187e+11 cm^-3
n for depth 0.48 eV: 1.185e+11 cm^-3
n for depth 0.52 eV: 2.522e+10 cm^-3
Depth where n=p: 0.5414 eV
Depth 0.55 eV: n 7.902e+09, p 1.539e+10 cm^-3
Gold donor level above valence edge: 0.35 eV
Relative change of n by that level: 2.33e-04
Temperature slope of ln n: 6.95 percent/K
At 400 K: n 1.058e+13, p 1.377e+12 cm^-3
Recharging density Na f(1-f): 6.667e+15 cm^-3
Screening length, formula: 50.07 nm
Screening length, Poisson: 50.07 nm
Length from free carriers alone: 17.1 um
Random potential rms: 9.76 meV; /kT: 0.378
Change of ln n by it, Gaussian average: 0.0482
Change of ln n by it, estimate: 0.0475
Rough mobilities n, p: 1000, 400 cm^2/Vs
Rough resistivity: 1.12e+05 ohm cm
Rough resistivity, no acceptors: 0.63 ohm cm
PASS
```
